# Dipole moment of a rotating polar molecule in a static field: a program that tests the result

```python
"""Rigid polar rotor H = B J^2 - mu F cos(theta), w = mu F / B, eps = E / B.
Tests: zero dipole of field-free eigenstates (sphere quadrature), cos matrix
elements, weak-field series (symbolic ODE and diagonalization), general J M
formula, Hellmann-Feynman, strong-field limit, finite-volume cross-check."""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.special import lpmv, eval_legendre, gammaln
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq

x, wt = np.polynomial.legendre.leggauss(200)

def theta_part(J, M):
    """Associated Legendre function normalized on x in [-1, 1], M >= 0."""
    norm = np.sqrt((2*J + 1)/2*np.exp(gammaln(J - M + 1) - gammaln(J + M + 1)))
    return norm*(eval_legendre(J, x) if M == 0 else lpmv(M, J, x))

# 1. any superposition within one J has zero dipole vector
phi = 2*np.pi*np.arange(32)/32
area = np.outer(wt, np.full(32, 2*np.pi/32))
def Y(J, M):
    y = np.outer(theta_part(J, abs(M)), np.exp(1j*abs(M)*phi))/np.sqrt(2*np.pi)
    return y if M >= 0 else (-1)**abs(M)*y.conj()
sin_t = np.sqrt(1 - x**2)
axis = [np.outer(sin_t, np.cos(phi)), np.outer(sin_t, np.sin(phi)),
        np.outer(x, np.ones(32))]
rng = np.random.default_rng(1)
worst = 0.0
for J in range(5):
    c = rng.normal(size=2*J + 1) + 1j*rng.normal(size=2*J + 1)
    c /= np.linalg.norm(c)
    rho = abs(sum(c[M + J]*Y(J, M) for M in range(-J, J + 1)))**2
    assert abs(np.sum(area*rho) - 1) < 1e-11
    worst = max(worst, max(abs(np.sum(area*rho*a)) for a in axis))
assert worst < 1e-12
# J=0/J=1 superposition oscillates; phase = 2Bt/hbar
for phase in (0.0, 0.7, 2.0):
    rho = abs(Y(0, 0) + Y(1, 0)*np.exp(-1j*phase))**2/2
    assert abs(np.sum(area*rho*axis[2]) - np.cos(phase)/np.sqrt(3)) < 1e-12

# 2. cos(theta) matrices from quadrature versus the closed formula
COS, JS = {}, {}
for M, Jmax in ((0, 120), (1, 20), (2, 20), (3, 20)):
    JS[M] = np.arange(M, Jmax + 1)
    P = np.array([theta_part(J, M) for J in JS[M]])
    assert np.allclose((P*wt) @ P.T, np.eye(len(P)), atol=1e-9)
    COS[M] = (P*wt*x) @ P.T
    j = JS[M][:-1]
    off = np.sqrt(((j + 1)**2 - M**2)/((2*j + 1)*(2*j + 3)))
    assert np.allclose(COS[M], np.diag(off, 1) + np.diag(off, -1), atol=1e-9)

def state(w, J=0, M=0, size=None):
    """eps and <cos> of the state that correlates with J, M."""
    C, j = COS[M][:size, :size], JS[M][:size]
    e, v = eigh(np.diag(j*(j + 1.0)) - w*C)
    return e[J - M], v[:, J - M] @ C @ v[:, J - M]

# 3. symbolic order-by-order solution of the ODE, no matrix elements used
s = sp.symbols('s')
psi, eps = [sp.Integer(1)], [sp.Integer(0)]
for n in range(1, 5):
    eps.append(-sp.integrate(s*psi[n - 1], (s, -1, 1))/2)
    rhs = sp.expand(s*psi[n - 1] + sum(eps[k]*psi[n - k] for k in range(1, n + 1)))
    prim = sp.integrate(rhs, s)
    p = sp.integrate(sp.cancel(-(prim - prim.subs(s, -1))/(1 - s**2)), s)
    psi.append(sp.expand(p - sp.integrate(p, (s, -1, 1))/2))
assert psi[1] == s/2
assert eps[1:] == [0, -sp.Rational(1, 6), 0, sp.Rational(11, 1080)]

# 4. weak field by diagonalization; neglected terms are relative O(w^2)
assert abs(state(1e-3)[1]/1e-3 - 1/3) < 1e-6
assert abs((state(0.03)[1] - 0.01)/0.03**3 + 11/270) < 1e-4
for J in (1, 2, 3):
    total = 0.0
    for M in range(J + 1):
        slope = state(1e-3, J, M)[1]/1e-3
        q = J*(J + 1)
        assert abs(slope + (q - 3*M*M)/(q*(2*J - 1)*(2*J + 3))) < 1e-6
        total += slope*(1 if M == 0 else 2)
    assert abs(total) < 1e-6

# 5. Hellmann-Feynman and finite-volume solution of the ODE (error O(h^2))
N = 8000
h = 2/N
mid = -1 + h*(np.arange(N) + 0.5)
face = 1 - (-1 + h*np.arange(N + 1))**2
for w in (0.5, 3.0, 10.0, 50.0):
    e, c = state(w)
    assert abs(c + (state(w + 1e-3)[0] - state(w - 1e-3)[0])/2e-3) < 1e-6
    ev, vec = eigh_tridiagonal((face[:-1] + face[1:])/h**2 - w*mid,
                               -face[1:-1]/h**2, select='i', select_range=(0, 0))
    assert abs(ev[0] - e) < 1e-4 and abs(np.sum(mid*vec[:, 0]**2) - c) < 1e-5

# 6. strong field; the bounds shrink with the order of the neglected term
assert abs(state(1e4)[1] - state(1e4, size=100)[1]) < 1e-10
for w in (1e2, 1e3, 1e4):
    e, c = state(w)
    assert abs(e - (-w + np.sqrt(2*w) - 0.5)) < 0.25*(2*w)**-0.5
    assert abs(c - (1 - (2*w)**-0.5)) < 0.25*(2*w)**-1.5
curve = [state(w)[1] for w in np.logspace(-2, 4, 40)]
assert np.all(np.diff(curve) > 0) and curve[-1] < 1

# worked example, chosen inputs roughly typical of TaN
debye = 1e-21/sc.c
m1, m2, r, muD, vol_el = 180.948, 14.003, 1.68e-10, 3.0, 1e-29
mu = muD*debye
mr = m1*m2/(m1 + m2)
I = mr*sc.atomic_mass*r**2
B = sc.hbar**2/(2*I)
alpha = mu**2/(3*B)
four_pi_e0 = 4*np.pi*sc.epsilon_0
print(f"inputs: m1 = {m1} u, m2 = {m2} u, r = {r:.3e} m, mu = {muD} D")
print(f"hbar = {sc.hbar:.6e} J s, u = {sc.atomic_mass:.6e} kg")
print(f"1 D = {debye:.5e} C m, mu = {mu:.5e} C m")
print(f"4 pi eps0 = {four_pi_e0:.5e} F/m")
print(f"reduced mass = {mr:.4f} u = {mr*sc.atomic_mass:.5e} kg")
print(f"I = {I:.5e} kg m^2, B = {B:.5e} J")
print(f"B/h = {B/sc.h/1e9:.3f} GHz, B/(hc) = {B/(sc.h*sc.c)/100:.4f} cm^-1")
print(f"2B/h = {2*B/sc.h/1e9:.3f} GHz, period h/(2B) = {sc.h/(2*B)*1e12:.2f} ps")
print(f"superposition amplitude mu/sqrt3 = {muD/np.sqrt(3):.4f} D")
print(f"B/mu (field for w = 1) = {B/mu:.4e} V/m")
print(f"alpha_rot = {alpha:.4e} C m^2/V, volume = {alpha/four_pi_e0:.4e} m^3")
print(f"largest field-free |<n>| by quadrature below 1e-12: {worst < 1e-12}")
print(f"eps2 = {eps[2]}, eps4 = {eps[4]}, 11/270 = {11/270:.6f}, 11/90 = {11/90:.6f}")
F = 1e5
w = mu*F/B
e, c = state(w)
assert abs(mu*c/(alpha*F) - 1 + 11*w*w/90) < w**4
print(f"F = {F:.1e} V/m: mu F = {mu*F:.5e} J, w = {w:.5f}")
print(f"  linear d = {alpha*F:.5e} C m = {alpha*F/debye:.5f} D")
print(f"  exact d = {mu*c:.5e} C m = {muD*c:.5f} D")
print(f"  linear overshoot = {100*(w/3/c - 1):.4f} %, 11w^2/90 = {100*11*w*w/90:.4f} %")
print(f"  shift/h: exact {e*B/sc.h/1e6:.3f} MHz, -w^2 B/6 {-w*w*B/6/sc.h/1e6:.3f} MHz")
print(f"  naive shift -mu F/h = {-mu*F/sc.h/1e6:.1f} MHz")
print(f"  J=1 M=0: exact {muD*state(w, 1, 0)[1]:.5f} D, -w mu/5 {-muD*w/5:.5f} D")
print(f"  J=1 |M|=1: exact {muD*state(w, 1, 1)[1]:.5f} D, w mu/10 {muD*w/10:.5f} D")
print("F (V/m), w, then d/mu: linear, cubic, exact, asymptotic; exact d (D)")
for F in (1e5, 3e5, 1e6, 3e6, 1e7, 3e7, 1e8):
    w = mu*F/B
    c = state(w)[1]
    cubic = f"{w/3 - 11*w**3/270:.4f}" if w < 2 else "--"
    asym = f"{1 - (2*w)**-0.5:.4f}" if w > 2 else "--"
    print(f"{F:.0e}  {w:.3f}  {w/3:.4f}  {cubic}  {c:.4f}  {asym}  {muD*c:.4f}")
for w in (1.0, 3.0, 10.0):
    print(f"w = {w:.0f}: F = {w*B/mu:.4e} V/m, exact d/mu = {state(w)[1]:.4f}")
roots = {}
for f in (0.5, 0.9, 0.99):
    roots[f] = brentq(lambda u: state(u)[1] - f, 0.1, 9e3)
    print(f"d/mu = {f}: w = {roots[f]:.2f} (asymptotic {0.5/(1 - f)**2:.1f}), "
          f"F = {roots[f]*B/mu:.4e} V/m")
F90 = roots[0.9]*B/mu
print(f"libration quantum/h at d/mu = 0.9: {np.sqrt(2*B*mu*F90)/sc.h/1e9:.1f} GHz")
print(f"chosen electronic volume = {vol_el:.0e} m^3, "
      f"alpha_rot/alpha_el = {alpha/four_pi_e0/vol_el:.0f}")
print(f"electronic moment at d/mu = 0.9: {four_pi_e0*vol_el*F90/debye:.4f} D")
print("ALL CHECKS PASSED")
```

Printed output:

```
inputs: m1 = 180.948 u, m2 = 14.003 u, r = 1.680e-10 m, mu = 3.0 D
hbar = 1.054572e-34 J s, u = 1.660539e-27 kg
1 D = 3.33564e-30 C m, mu = 1.00069e-29 C m
4 pi eps0 = 1.11265e-10 F/m
reduced mass = 12.9972 u = 2.15823e-26 kg
I = 6.09140e-46 kg m^2, B = 9.12862e-24 J
B/h = 13.777 GHz, B/(hc) = 0.4595 cm^-1
2B/h = 27.554 GHz, period h/(2B) = 36.29 ps
superposition amplitude mu/sqrt3 = 1.7321 D
B/mu (field for w = 1) = 9.1223e+05 V/m
alpha_rot = 3.6566e-36 C m^2/V, volume = 3.2864e-26 m^3
largest field-free |<n>| by quadrature below 1e-12: True
eps2 = -1/6, eps4 = 11/1080, 11/270 = 0.040741, 11/90 = 0.122222
F = 1.0e+05 V/m: mu F = 1.00069e-24 J, w = 0.10962
  linear d = 3.65658e-31 C m = 0.10962 D
  exact d = 3.65122e-31 C m = 0.10946 D
  linear overshoot = 0.1467 %, 11w^2/90 = 0.1469 %
  shift/h: exact -27.572 MHz, -w^2 B/6 -27.592 MHz
  naive shift -mu F/h = -1510.2 MHz
  J=1 M=0: exact -0.06561 D, -w mu/5 -0.06577 D
  J=1 |M|=1: exact 0.03288 D, w mu/10 0.03289 D
F (V/m), w, then d/mu: linear, cubic, exact, asymptotic; exact d (D)
1e+05  0.110  0.0365  0.0365  0.0365  --  0.1095
3e+05  0.329  0.1096  0.1082  0.1082  --  0.3246
1e+06  1.096  0.3654  0.3117  0.3221  --  0.9662
3e+06  3.289  1.0962  --  0.6003  0.6101  1.8008
1e+07  10.962  3.6540  --  0.7855  0.7864  2.3565
3e+07  32.886  10.9621  --  0.8766  0.8767  2.6297
1e+08  109.621  36.5405  --  0.9324  0.9325  2.7973
w = 1: F = 9.1223e+05 V/m, exact d/mu = 0.2993
w = 3: F = 2.7367e+06 V/m, exact d/mu = 0.5803
w = 10: F = 9.1223e+06 V/m, exact d/mu = 0.7753
d/mu = 0.5: w = 2.15 (asymptotic 2.0), F = 1.9617e+06 V/m
d/mu = 0.9: w = 50.07 (asymptotic 50.0), F = 4.5679e+07 V/m
d/mu = 0.99: w = 5000.06 (asymptotic 5000.0), F = 4.5612e+09 V/m
libration quantum/h at d/mu = 0.9: 137.9 GHz
chosen electronic volume = 1e-29 m^3, alpha_rot/alpha_el = 3286
electronic moment at d/mu = 0.9: 0.0152 D
ALL CHECKS PASSED
```
